# Interlayer exciton of two polarizable sheets: potential, binding energy and radius: test program

```python
# Interlayer exciton of two polarizable sheets at distance d in a medium eps.
# Result under test: W12(q) = 2 pi e^2 f/(eps q), f = s/D, s = exp(-q d),
#   D = (1+r1 q)(1+r2 q) - r1 r2 q^2 s^2,  r_i = 2 pi alpha_i/eps,  r = r1+r2,
#   V(rho) = (e^2/eps) int f J0(q rho) dq,  [-hbar^2 lap/(2 mu) - V] psi = -Eb psi,
# with its limits, the decrease of Eb with d, and the large-d laws for Eb and
# the radius aX = sqrt(<rho^2>). Internal units: eV and Angstrom (A).
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import j0, y0, struve
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

E2 = C.e / (4 * np.pi * C.epsilon_0) * 1e10      # eV A
H2M = C.hbar**2 / C.m_e / C.e * 1e20             # eV A^2
MU, R1, R2 = 0.25, 40.0, 50.0                    # R_i = 2 pi alpha_i
T = H2M / (2 * MU)
RS = R1 + R2

def det(q, d, r1, r2):
    return 1 + (r1 + r2) * q - r1 * r2 * q**2 * np.expm1(-2 * q * d)
def f12(q, d, r1, r2):
    return np.exp(-q * d) / det(q, d, r1, r2)
def f11(q, d, r1, r2):
    return (1 - r2 * q * np.expm1(-2 * q * d)) / det(q, d, r1, r2)
def df12(q, d, r1, r2):
    s, D = np.exp(-q * d), det(q, d, r1, r2)
    return -q * s / D - 2 * r1 * r2 * q**3 * s**3 / D**2

# ---- symbolic solution of the Poisson matching problem, unit charge in sheet 1
q_, s_, e_, a1, a2 = sp.symbols('q s eps a1 a2', positive=True)
A, B, G, E = sp.symbols('A B G E')
sol = sp.solve([A - B - G, B / s_ + G * s_ - E,
                e_ * q_ * (A - B + G) - 4 * sp.pi * (1 - a1 * q_**2 * A),
                e_ * q_ * (B / s_ - G * s_ + E) + 4 * sp.pi * a2 * q_**2 * E],
               [A, B, G, E], dict=True)[0]
x1, x2 = 2 * sp.pi * a1 * q_ / e_, 2 * sp.pi * a2 * q_ / e_
Ds, vs = (1 + x1) * (1 + x2) - x1 * x2 * s_**2, 2 * sp.pi / (e_ * q_)
assert sp.simplify(sol[E] - vs * s_ / Ds) == 0
assert sp.simplify(sol[A] - vs * (1 + x2 * (1 - s_**2)) / Ds) == 0

# ---- finite dielectric slabs by transfer matrices; state (phi, eps phi')
def slab_w12(q, d, r1, r2, eps, t):
    def M(L, e):
        ch, sh = np.cosh(q * L), np.sinh(q * L)
        return np.array([[ch, sh / (e * q)], [e * q * sh, ch]])
    e1, e2 = eps * (1 + 2 * r1 / t), eps * (1 + 2 * r2 / t)
    left = M(t / 2, e1) @ np.array([1.0, eps * q])
    mid2 = M(-t / 2, e2) @ np.array([1.0, -eps * q])
    right = M(-t / 2, e1) @ M(-(d - t), eps) @ M(-t / 2, e2) @ mid2
    return 4 * np.pi * left[0] * mid2[0] / (right[0] * left[1] - left[0] * right[1])
for eps in (1.0, 4.0):
    for q in (0.01, 0.1, 0.5):
        ref = 2 * np.pi * f12(q, 6.0, R1 / eps, R2 / eps) / (eps * q)
        er = [slab_w12(q, 6.0, R1 / eps, R2 / eps, eps, t) / ref - 1 for t in (0.01, 0.005)]
        assert abs(er[0]) < 1e-2 and 1.8 < er[0] / er[1] < 2.2   # error linear in t

# ---- real-space potential by panel Gauss-Legendre Hankel quadrature
gx, gw = np.polynomial.legendre.leggauss(8)
def v_real(rho, d, r1, r2, eps):
    rho = np.atleast_1d(rho)
    h = min(2 / rho.max(), 0.01)
    q = ((np.arange(int(35 / d / h) + 1)[:, None] + (gx + 1) / 2) * h).ravel()
    w = np.tile(gw * h / 2, q.size // 8)
    return E2 / eps * (j0(np.outer(rho, q)) @ (w * f12(q, d, r1, r2)))
def keldysh(rho, r, eps):
    return np.pi * E2 / (2 * eps * r) * (struve(0, rho / r) - y0(rho / r))
rr = np.array([0.0, 3.0, 30.0, 150.0])
assert np.allclose(v_real(rr, 6.0, 0, 0, 1.0), E2 / np.hypot(rr, 6.0), rtol=1e-8)
for rho in (5.0, 50.0, 300.0):
    line = quad(lambda t: np.exp(-t) / np.hypot(rho, RS * t), 0, 60, points=[0.1, 1], limit=200)[0]
    assert abs(E2 * line / keldysh(rho, RS, 1.0) - 1) < 1e-6
c2 = 6.0**2 / 2 + RS * 6.0 + RS**2
far = (1 - v_real(3000.0, 6.0, R1, R2, 1.0)[0] * 3000.0 / E2) * 3000.0**2
assert abs(far / c2 - 1) < 0.02       # next term is about 9 r^2/rho^2 = 1 %

# ---- Gaussian-basis solver, q integrals on a logarithmic grid
Q = np.exp(np.arange(np.log(1e-14), np.log(1e4), 0.05))
WQ = 0.05 * Q
class Basis:
    def __init__(self, a):
        self.a, self.n = a, np.sqrt(2 * a / np.pi)
        self.c = a[:, None] + a[None, :]
        self.S = np.outer(self.n, self.n) * np.pi / self.c
        self.K = self.S * T * 4 * np.outer(a, a) / self.c
        self.G = np.exp(-Q**2 / (4 * self.c[:, :, None]))
    def pot(self, f, eps):
        return E2 / eps * self.S * (self.G @ (WQ * f))
    def solve(self, f, eps):
        H = self.K - self.pot(f, eps)
        v = eigh(H, self.S, subset_by_index=[0, 0])[1][:, 0]
        v = v / np.sqrt(v @ self.S @ v)
        return -(v @ H @ v), np.sqrt(v @ (self.S / self.c) @ v), v
bas = Basis(500.0**-2 * 1.7**np.arange(42))
def exciton(d, eps, R1=R1, R2=R2):
    return bas.solve(f12(Q, d, R1 / eps, R2 / eps), eps)

astar = lambda eps: eps * H2M / (MU * E2)
eh, ah, _ = exciton(0.0, 4.0, 0.0, 0.0)          # 2D hydrogen atom
assert abs(eh / (2 * E2 / (4.0 * astar(4.0))) - 1) < 2e-4
assert abs(ah / (astar(4.0) * np.sqrt(3 / 8)) - 1) < 2e-4

# ---- independent radial finite differences with Richardson extrapolation
def fd(pot, R, h):
    out = []
    for hh in (h, h / 2):
        n = int(round(R / hh)); rho = (np.arange(n) + 0.5) * hh
        off = -T * np.arange(1, n) * hh / (hh**2 * np.sqrt(rho[1:] * rho[:-1]))
        w, u = eigh_tridiagonal(2 * T / hh**2 - pot(rho), off, select='i', select_range=(0, 0))
        out.append(np.array([-w[0], np.sum(u[:, 0]**2 * rho**2)]))
    e, r2 = (4 * out[1] - out[0]) / 3
    return e, np.sqrt(r2)
for d, eps, R, h in ((6., 1., 200., .5), (20., 1., 250., .5), (100., 1., 500., 1.), (6., 4., 250., .5)):
    ef, af = fd(lambda x: v_real(x, d, R1 / eps, R2 / eps, eps), R, h)
    eg, ag, _ = exciton(d, eps)
    assert abs(ef - eg) < 5e-6 and abs(af / ag - 1) < 1e-4
    if (d, eps) == (6., 1.):
        fd6 = (ef, af)
ef, af = fd(lambda x: keldysh(x, RS, 1.0), 200., 0.2)
eg, ag, v0 = exciton(0.0, 1.0)
assert abs(ef - eg) < 2e-5 and abs(af / ag - 1) < 2e-4   # log singularity: h^2 ln h

# ---- slope in d and sign of the momentum-space ground state
e6, a6, v6 = exciton(6.0, 1.0)
slope6 = v6 @ bas.pot(df12(Q, 6.0, R1, R2), 1.0) @ v6
assert abs((exciton(6.01, 1.0)[0] - exciton(5.99, 1.0)[0]) / 0.02 / slope6 - 1) < 1e-4
slope0 = v0 @ bas.pot(df12(Q, 0.0, R1, R2), 1.0) @ v0
assert abs((exciton(1e-3, 1.0)[0] - eg) / 1e-3 / slope0 - 1) < 1e-2
assert slope0 < slope6 < 0
kk = np.linspace(0, 0.2, 401)
psik = np.exp(-kk[:, None]**2 / (4 * bas.a)) @ (v6 * bas.n * np.pi / bas.a)
psik *= np.sign(psik[0])
assert psik.min() > 0 and 0.98 < np.sum(psik**2 * kk) * kk[1] / (2 * np.pi) < 1.001
assert exciton(6.0, 1.0, R1 + 5, R2)[0] < e6 and exciton(6.0, 1.0, R1, R2 + 5)[0] < e6

# ---- moments and asymptotic laws (eps = 1)
def harmonic(d):
    f = WQ * f12(Q, d, R1, R2) * E2
    V0, k, g = f.sum(), (f * Q**2).sum() / 2, (f * Q**4).sum() / 64
    hw = np.sqrt(2 * T * k)
    return V0, k, g, hw, 2 * T / hw               # last entry is l^2
V0, k6, g6, hw6, l26 = harmonic(6.0)
vv = v_real(np.array([0.0, 0.05, 200.0]), 6.0, R1, R2, 1.0)
assert abs(vv[0] / V0 - 1) < 1e-7 and abs(2 * (vv[0] - vv[1]) / 0.05**2 / k6 - 1) < 1e-3
coef = 3 * H2M / (4 * MU) - E2 * RS
dev, big = [], []
for d in (1e4, 4e4):
    Vd, k, g, hw, l2 = harmonic(d)
    e, a, _ = Basis(1.7**np.arange(-8., 9.) / (2 * l2)).solve(f12(Q, d, R1, R2), 1.0)
    dev.append((e - Vd + hw) / (2 * g * l2**2) - 1)
    assert abs((a**2 / l2 - 1) / (4 * g * l2**2 / hw) - 1) < 0.05
    assert abs((Vd - E2 / d) * d**2 / (-E2 * RS) - 1) < 2.5 * RS / d
    assert abs(k * d**3 / E2 - 1) < 3.5 * RS / d
    assert abs(2 * g * l2**2 * d**2 / (3 * H2M / (4 * MU)) - 1) < 3 * RS / d
    hw0 = np.sqrt(2 * T * E2 / d**3)
    big.append((d, e, E2 / d - hw0 + coef / d**2, (e - E2 / d + hw0) * d**2,
                a, (astar(1.0) * d**3)**0.25))
assert abs(dev[0]) < 0.03 and 1.5 < dev[0] / dev[1] < 2.6    # remainder ~ d^(-1/2)
assert abs(big[1][3] / coef - 1) < 0.03 and abs(big[1][4] / big[1][5] - 1) < 0.015
small = []
for d, tol in ((1e-3, 0.03), (1e-5, 0.003)):
    ex, law = harmonic(d)[0], E2 / (2 * RS) * np.log(RS**3 / (2 * R1 * R2 * d))
    assert abs(ex - law) * RS / E2 < tol
    small.append((d, ex, law))

# ---- one-Gaussian bound and comparison potentials at d = 6 A
fq = f12(Q, 6.0, R1, R2)
attr = lambda a: E2 * np.sum(WQ * fq * np.exp(-Q**2 / (8 * a)))
opt = minimize_scalar(lambda x: 2 * T * np.exp(x) - attr(np.exp(x)), bounds=(-12, 0),
                      method='bounded', options={'xatol': 1e-9})
ag1 = np.exp(opt.x)
assert 0 < -opt.fun < e6
e_nr, a_nr, _ = bas.solve(np.exp(-6 * Q) / ((1 + R1 * Q) * (1 + R2 * Q)), 1.0)
e_in, a_in, _ = bas.solve(f11(Q, 6.0, R1, R2), 1.0)
assert e_nr < e6 < e_in

print(f"e^2/(4 pi eps0) = {E2:.4f} eV A; hbar^2/m_e = {H2M:.4f} eV A^2")
print(f"mu = {MU} m_e; 2 pi alpha1 = {R1:.0f} A; 2 pi alpha2 = {R2:.0f} A")
print(f"hbar^2/(2 mu) = {T:.4f} eV A^2; a*(eps=1) = {astar(1.0):.4f} A; a*(eps=4) = {astar(4.0):.4f} A")
print(f"2D hydrogen check, eps=4: Eb = {1e3*eh:.2f} meV, aX = {ah:.3f} A")
print(f"--- d = 6 A, eps = 1, r = {RS:.0f} A")
q = 0.05
print(f"q = {q} 1/A: s = {np.exp(-6*q):.5f}, D = {det(q,6.,R1,R2):.4f}, f = {f12(q,6.,R1,R2):.5f}")
print(f"  (1+r1 q)(1+r2 q) = {(1+R1*q)*(1+R2*q):.4f}; W12 = {2*np.pi*E2*f12(q,6.,R1,R2)/q:.2f} eV A^2")
print(f"V0 = {1e3*V0:.2f} meV; unscreened e^2/d = {1e3*E2/6:.1f} meV")
print(f"k = {1e3*k6:.4f} meV/A^2; hbar omega = {1e3*hw6:.2f} meV; l = {np.sqrt(l26):.3f} A")
print(f"harmonic V0 - hbar omega = {1e3*(V0-hw6):.2f} meV")
print(f"one Gaussian: a = {ag1:.4e} 1/A^2, radius = {1/np.sqrt(2*ag1):.3f} A")
print(f"  kinetic = {2e3*T*ag1:.2f} meV, attraction = {1e3*attr(ag1):.2f} meV, Eb = {-1e3*opt.fun:.2f} meV")
print(f"Gaussian basis: Eb = {1e3*e6:.3f} meV, aX = {a6:.3f} A ({a6/10:.3f} nm)")
print(f"finite differences: Eb = {1e3*fd6[0]:.3f} meV, aX = {fd6[1]:.3f} A")
print(f"dEb/dd: {1e3*slope6:.3f} meV/A at d = 6 A; {1e3*slope0:.2f} meV/A at d = 0")
print(f"no multiple reflections: Eb = {1e3*e_nr:.2f} meV, aX = {a_nr:.3f} A")
print(f"intralayer, sheet 1: Eb = {1e3*e_in:.2f} meV, aX = {a_in:.3f} A")
print(f"far field at 3000 A: computed {far:.0f} A^2, d^2/2+rd+r^2 = {c2:.0f} A^2")
for eps in (1.0, 4.0):
    print(f"--- eps = {eps:.0f}, r1 = {R1/eps:.1f} A, r2 = {R2/eps:.1f} A")
    rows = [(d,) + exciton(d, eps)[:2] + (exciton(d, eps, 0., 0.)[0],)
            for d in (0., 2., 4., 6., 10., 20., 50., 100.)]
    assert all(x[1] > y[1] and x[2] < y[2] for x, y in zip(rows, rows[1:]))
    assert all(x[1] < x[3] for x in rows)
    for d, e, a, eb in rows:
        print(f"d = {d:5.0f} A: Eb = {1e3*e:7.2f} meV, aX = {a:6.2f} A, unscreened Eb = {1e3*eb:8.1f} meV")
V1, k1, g1, hw1, l21 = harmonic(100.0)
print("--- asymptotic laws, eps = 1")
print(f"d = 100 A: V0 = {1e3*V1:.2f} meV, hbar omega = {1e3*hw1:.2f} meV, 2 g l^4 = {2e3*g1*l21**2:.2f} meV")
print(f"  V0 - hbar omega + 2 g l^4 = {1e3*(V1-hw1+2*g1*l21**2):.2f} meV, l = {np.sqrt(l21):.2f} A")
print(f"3 hbar^2/(4 mu) = {3*H2M/(4*MU):.2f} eV A^2; 1/d^2 coefficient = {coef:.1f} eV A^2")
for d, e, law, _, a, alaw in big:
    print(f"d = {d:.0f} A: Eb = {1e3*e:.5f} meV, law {1e3*law:.5f} meV; aX = {a:.1f} A, law {alaw:.1f} A")
for d, ex, law in small:
    print(f"d = {d:.0e} A: V0 = {1e3*ex:.2f} meV, logarithmic law {1e3*law:.2f} meV")
print("every check passed")
```

It prints:

```
e^2/(4 pi eps0) = 14.3996 eV A; hbar^2/m_e = 7.6200 eV A^2
mu = 0.25 m_e; 2 pi alpha1 = 40 A; 2 pi alpha2 = 50 A
hbar^2/(2 mu) = 15.2399 eV A^2; a*(eps=1) = 2.1167 A; a*(eps=4) = 8.4668 A
2D hydrogen check, eps=4: Eb = 850.36 meV, aX = 5.185 A
--- d = 6 A, eps = 1, r = 90 A
q = 0.05 1/A: s = 0.74082, D = 7.7559, f = 0.09552
  (1+r1 q)(1+r2 q) = 10.5000; W12 = 172.84 eV A^2
V0 = 282.21 meV; unscreened e^2/d = 2399.9 meV
k = 0.4263 meV/A^2; hbar omega = 113.99 meV; l = 16.352 A
harmonic V0 - hbar omega = 168.22 meV
one Gaussian: a = 8.6145e-04 1/A^2, radius = 24.092 A
  kinetic = 26.26 meV, attraction = 235.95 meV, Eb = 209.69 meV
Gaussian basis: Eb = 210.178 meV, aX = 24.550 A (2.455 nm)
finite differences: Eb = 210.178 meV, aX = 24.550 A
dEb/dd: -6.966 meV/A at d = 6 A; -92.32 meV/A at d = 0
no multiple reflections: Eb = 181.81 meV, aX = 27.037 A
intralayer, sheet 1: Eb = 466.10 meV, aX = 10.908 A
far field at 3000 A: computed 8585 A^2, d^2/2+rd+r^2 = 8658 A^2
--- eps = 1, r1 = 40.0 A, r2 = 50.0 A
d =     0 A: Eb =  309.39 meV, aX =  15.43 A, unscreened Eb =  13605.6 meV
d =     2 A: Eb =  250.36 meV, aX =  20.43 A, unscreened Eb =   3060.2 meV
d =     4 A: Eb =  226.37 meV, aX =  22.78 A, unscreened Eb =   1911.4 meV
d =     6 A: Eb =  210.18 meV, aX =  24.55 A, unscreened Eb =   1415.2 meV
d =    10 A: Eb =  187.71 meV, aX =  27.36 A, unscreened Eb =    947.4 meV
d =    20 A: Eb =  154.20 meV, aX =  32.72 A, unscreened Eb =    531.6 meV
d =    50 A: Eb =  107.53 meV, aX =  44.62 A, unscreened Eb =    236.6 meV
d =   100 A: Eb =   74.56 meV, aX =  60.26 A, unscreened Eb =    125.1 meV
--- eps = 4, r1 = 10.0 A, r2 = 12.5 A
d =     0 A: Eb =  134.43 meV, aX =  18.27 A, unscreened Eb =    850.4 meV
d =     2 A: Eb =  112.67 meV, aX =  21.59 A, unscreened Eb =    401.9 meV
d =     4 A: Eb =  100.58 meV, aX =  23.81 A, unscreened Eb =    287.4 meV
d =     6 A: Eb =   91.84 meV, aX =  25.68 A, unscreened Eb =    228.4 meV
d =    10 A: Eb =   79.30 meV, aX =  28.93 A, unscreened Eb =    165.4 meV
d =    20 A: Eb =   60.69 meV, aX =  35.73 A, unscreened Eb =    101.5 meV
d =    50 A: Eb =   37.15 meV, aX =  52.17 A, unscreened Eb =     49.4 meV
d =   100 A: Eb =   23.18 meV, aX =  74.70 A, unscreened Eb =     27.4 meV
--- asymptotic laws, eps = 1
d = 100 A: V0 = 83.87 meV, hbar omega = 10.32 meV, 2 g l^4 = 1.18 meV
  V0 - hbar omega + 2 g l^4 = 74.72 meV, l = 54.33 A
3 hbar^2/(4 mu) = 22.86 eV A^2; 1/d^2 coefficient = -1273.1 eV A^2
d = 10000 A: Eb = 1.40673 meV, law 1.40628 meV; aX = 1227.5 A, law 1206.2 A
d = 40000 A: Eb = 0.35659 meV, law 0.35658 meV; aX = 3436.0 A, law 3411.6 A
d = 1e-03 A: V0 = 969.31 meV, logarithmic law 969.03 meV
d = 1e-05 A: V0 = 1337.46 meV, logarithmic law 1337.43 meV
every check passed
```
